# Phonon linewidth with two dynamically screened vertices

A phonon decays by exciting electron–hole pairs, and electrons screen the coupling that drives the decay. This guide derives how many screened vertices enter the width, then applies the result to sound in a jellium metal. At each **Predict** prompt, write down an answer before reading on.

## 1. Premises and conventions

- Ions are harmonic and couple linearly to the electron density. One phonon branch is followed, without mixing with other branches.
- Electrons respond in the random-phase approximation (RPA): independent electrons react to the sum of the ionic potential and the Hartree potential of the induced density.
- The electrons are in equilibrium, with Fermi occupations $f$ that decrease with energy, and are spin-degenerate.
- Time dependence is $e^{-i\omega t}$, response functions are retarded, $\omega>0$, and units are SI.
- Fields in a volume $V$ have components $n_{\mathbf G}=V^{-1/2}\int n(\mathbf r)\,e^{-i(\mathbf q+\mathbf G)\cdot\mathbf r}d^3r$. These form a vector $n$ over reciprocal-lattice vectors $\mathbf G$, so response functions are matrices.
- For a matrix $X$, "imaginary part" means $\mathcal A[X]=(X-X^\dagger)/2i$, which for a scalar is $\operatorname{Im}X$.

Let $Q$ be the mass-weighted phonon coordinate, with kinetic energy $\tfrac12\sum_{\mathbf q}|\dot Q_{\mathbf q}|^2$. A displacement $Q$ gives an electron the bare potential energy $bQ$, where $b$ is a vector over $\mathbf G$. Let $\Omega_b$ be the frequency without electronic response.

## 2. The phonon self-energy

The coupling energy $\sum_{\mathbf q} n^\dagger bQ$ exerts the force $-b^\dagger n$ on $Q$. With an added test force $F$,

$$-\omega^2Q=-\Omega_b^2Q-b^\dagger\delta n+F .$$

The electrons feel $\phi=bQ+v\,\delta n$ and respond with $\delta n=\chi_0\phi$. Here $v$ is the Coulomb matrix, diagonal with real entries $e^2/(\varepsilon_0|\mathbf q+\mathbf G|^2)$. Eliminating $\delta n$ from $\phi$ gives

$$\phi=\epsilon^{-1}bQ,\qquad \epsilon=1-v\chi_0,\qquad \delta n=\chi\,bQ,\qquad \chi=\chi_0\epsilon^{-1}.$$

The retarded propagator $D(t)=-\frac{i}{\hbar}\theta(t)\langle[Q(t),Q^\dagger(0)]\rangle$ gives the linear response $Q=-DF$. Comparison with the equation of motion yields

$$D(\omega)=\frac{1}{\omega^2-\Omega_b^2-P(\omega)},\qquad P=b^\dagger\chi b .$$

Let $\Omega$ be the dressed frequency, $\Omega^2=\Omega_b^2+\operatorname{Re}P(\Omega)$. Define vertices with the zero-point amplitude of the dressed mode:

$$g_b=\sqrt{\frac{\hbar}{2\Omega}}\;b,\qquad g_s(\omega)=\epsilon^{-1}(\omega)\,g_b,\qquad \Pi=\frac{P}{2\Omega}.$$

Then

$$\hbar\Pi=g_b^\dagger\chi g_b=g_b^\dagger\chi_0g_s .$$

**Predict.** The self-energy has one bare and one screened vertex around $\chi_0$. Will its imaginary part have the same form?

## 3. The second vertex becomes screened

The answer is no. To see this, start from the definition and factor out the inverse dielectric matrices:

$$\chi-\chi^\dagger=\chi_0\epsilon^{-1}-(\epsilon^{-1})^\dagger\chi_0^\dagger
=(\epsilon^{-1})^\dagger\left[\epsilon^\dagger\chi_0-\chi_0^\dagger\epsilon\right]\epsilon^{-1}.$$

Since $v=v^\dagger$, we have $\epsilon^\dagger=1-\chi_0^\dagger v$. The bracket is therefore

$$\left(\chi_0-\chi_0^\dagger v\chi_0\right)-\left(\chi_0^\dagger-\chi_0^\dagger v\chi_0\right)=\chi_0-\chi_0^\dagger .$$

The Coulomb terms cancel. Dividing by $2i$,

$$\mathcal A[\chi]=(\epsilon^{-1})^\dagger\,\mathcal A[\chi_0]\,\epsilon^{-1}.$$

Placing this between $g_b^\dagger$ and $g_b$ gives the central result:

$$\boxed{\;\hbar\operatorname{Im}\Pi(\omega)=g_s^\dagger(\omega)\,\mathcal A[\chi_0(\omega)]\,g_s(\omega)\;}$$

Both vertices are screened at the phonon frequency, and one is conjugated. Within the stated RPA premises no further approximation has been made.

**Predict.** What sign does the right-hand side have?

## 4. Sign and width

Let $k$ and $k+q$ label one-electron states, including their band indices, and let $\rho_k$ be the vector with components $\langle k|e^{-i(\mathbf q+\mathbf G)\cdot\mathbf r}|k+q\rangle$. For independent electrons,

$$\chi_0=\frac2V\sum_k\frac{f_k-f_{k+q}}{\hbar\omega+\varepsilon_k-\varepsilon_{k+q}+i0}\,\rho_k\rho_k^\dagger .$$

The factor 2 is the spin sum, so $\sum_k$ runs over one spin. Using $\operatorname{Im}(y+i0)^{-1}=-\pi\delta(y)$ and the screened matrix element $g_k=\rho_k^\dagger g_s/\sqrt V$,

$$-\hbar\operatorname{Im}\Pi=2\pi\sum_k|g_k|^2(f_k-f_{k+q})\,\delta(\hbar\omega+\varepsilon_k-\varepsilon_{k+q}).$$

For $\omega>0$ the delta function requires $\varepsilon_{k+q}>\varepsilon_k$, hence $f_k\ge f_{k+q}$. Every term is non-negative, so $\operatorname{Im}\Pi\le0$.

To turn this into a width, take $P$ as constant across the line and $|\operatorname{Im}\Pi|\ll\Omega$. The pole of $D$ is then

$$\omega=\sqrt{\Omega^2+2i\Omega\operatorname{Im}\Pi}\simeq\Omega-i|\operatorname{Im}\Pi| .$$

The half width at half maximum is $\gamma=|\operatorname{Im}\Pi(\Omega)|$. The full width is $\Gamma=2|\operatorname{Im}\Pi(\Omega)|$.

## 5. The low-frequency form

**Predict.** Which electrons contribute when $\hbar\omega$ is small?

The difference $f(\varepsilon)-f(\varepsilon+\hbar\omega)$ has area $\hbar\omega$ and is centred near the Fermi level $\mu$. Suppose the remaining factors vary little over energies $\hbar\omega$ and $k_BT$. Then the difference acts as $\hbar\omega\,\delta(\varepsilon_k-\mu)$, and $\hbar\omega$ can be dropped from the other delta function. At $\omega=\Omega$ this gives Allen's formula:

$$\gamma=2\pi\Omega\sum_k|g_k|^2\,\delta(\varepsilon_k-\mu)\,\delta(\varepsilon_{k+q}-\mu).$$

The convention matters. With $\sum_k$ over one spin, this expression is the half width $\gamma$. If the sum runs over both spins, the same prefactor $2\pi\Omega$ gives the full width $\Gamma$.

## 6. Jellium: ingredients

Now let the ions be a uniform fluid of density $n_i$, charge $Ze$ and mass $M$. The free electrons have density $n=Zn_i$, mass $m$ and zero temperature, and they do not collide. All matrices reduce to scalars, with $v=e^2/(\varepsilon_0q^2)$.

**Ions.** A longitudinal displacement $u=Q/\sqrt{n_iM}$ changes the ion density by $-iqn_iu$. The ion–ion energy $\tfrac12v|Zqn_iu|^2$ equals $\tfrac12\Omega_p^2|Q|^2$, with

$$\Omega_b^2=\Omega_p^2=\frac{n_iZ^2e^2}{\varepsilon_0M}.$$

The electron's potential energy is $iqn_iZv\,u$, so $|b|^2=v\,\Omega_p^2$. Since $1+v\chi=1/\epsilon$, the pole condition becomes

$$\omega^2=\Omega_p^2(1+v\chi)=\frac{\Omega_p^2}{\epsilon(q,\omega)} .$$

**Electrons.** The Fermi wavevector is $k_F=(3\pi^2n)^{1/3}$ and the Fermi velocity is $v_F=\hbar k_F/m$. The density of states for both spins is $N_F=3n/(mv_F^2)$. For $q\ll k_F$, let $c$ be the cosine of the angle between $\mathbf k$ and $\mathbf q$. Then $\varepsilon_{k+q}-\varepsilon_k\simeq\hbar v_Fqc$ at the Fermi surface, and with $x=\omega/(v_Fq)$, $0<x<1$,

$$\chi_0=-\frac{N_F}{2}\int_{-1}^{1}\frac{c\,dc}{c-x-i0}
=-N_F\left[1+\frac x2\left(\ln\frac{1-x}{1+x}+i\pi\right)\right].$$

Therefore $-\operatorname{Im}\chi_0=\pi N_Fx/2$.

The double-delta form agrees. Its angular integral is

$$\frac1V\sum_k\delta(\varepsilon_k-\mu)\,\delta(\varepsilon_{k+q}-\mu)=\frac{N_F}{2}\cdot\frac12\cdot\frac1{\hbar v_Fq},$$

and multiplication by $2\pi\hbar\omega$ returns $\pi N_F\omega/(2v_Fq)$.

## 7. Landau damping of sound

**Predict.** The bare coupling $|b|^2=v\Omega_p^2$ diverges as $q\to0$. What keeps the damping finite?

Define the screening wavevector by $\kappa^2=e^2N_F/\varepsilon_0$. To leading order in $x$ and $q/\kappa$, $\epsilon\simeq vN_F=\kappa^2/q^2$. The real part of the pole condition gives sound:

$$\Omega=sq,\qquad s^2=\frac{\Omega_p^2}{\kappa^2}=\frac{Zm}{3M}\,v_F^2 .$$

Insert the two screened vertices into the full width:

$$\Gamma=\frac{2|g_s|^2}{\hbar}\left(-\operatorname{Im}\chi_0\right)
=\frac{v\Omega_p^2}{\Omega\,|\epsilon|^2}\cdot\frac{\pi N_Fx}{2}.$$

With $|\epsilon|^2\simeq(vN_F)^2$ and $x=s/v_F$,

$$\Gamma=\frac{\Omega_p^2}{\Omega\,vN_F}\cdot\frac{\pi s}{2v_F}
=\frac{s^2q^2}{\Omega}\cdot\frac{\pi s}{2v_F},$$

and therefore

$$\boxed{\;\frac{\Gamma}{\Omega}=\frac{\pi}{2}\frac{s}{v_F}=\frac{\pi}{2}\sqrt{\frac{Zm}{3M}},\qquad \frac{\gamma}{\Omega}=\frac{\pi}{4}\frac{s}{v_F}\;}$$

Two factors of $1/\epsilon$ remove the divergence. The relative width depends on neither $q$ nor the electron density in this limit.

## 8. Numerical illustration: a jellium wiring metal

Take a jellium model of the interior of an aluminium wire. The ion mass is 26.98 amu. The assumed ion charge number is 3 and the assumed electron density is 1.8 × 10²³ cm⁻³. Consider longitudinal sound of wavelength 100 nm.

**Predict.** Before looking at the table, use the mass ratio to estimate $\Gamma/\Omega$.

| Quantity | Model value |
|---|---|
| $k_F$ | 17.5 nm⁻¹ |
| $v_F$ | 2.02 × 10⁶ m/s |
| $\kappa$ | 20.5 nm⁻¹ |
| $q=2\pi/\lambda$ | 0.0628 nm⁻¹ |
| $s$ | 9120 m/s |
| $s/v_F$ | 0.00451 |
| $\Omega$ | 5.73 × 10¹¹ s⁻¹ |
| $\Gamma/\Omega$ | 0.00708 |
| $\Gamma$ | 4.06 × 10⁹ s⁻¹ |

The ratios $q/k_F$, $q/\kappa$ and $s/v_F$ are all below one hundredth, as the expansions require. Solving $\omega^2=\Omega_p^2/\epsilon$ for its complex root, with the logarithm retained, gives $-2\operatorname{Im}\omega/\operatorname{Re}\omega=$ 0.00708. This agrees with the boxed width to within one part in a thousand.

The dielectric function at this sound frequency has magnitude $|\epsilon|=$ 1.06 × 10⁵. Since $|g_b|=|\epsilon||g_s|$, putting one bare and one screened vertex around $\operatorname{Im}\chi_0$ would overestimate the width by this factor. With both vertices screened, the full width of the model's sound mode is 0.708 percent of its frequency.